# Shot Noise of Sequential Tunnelling Through One Oxide Trap: test program

```python
# Result under test: one trap, filled at total rate a and emptied at rate b,
# with no reverse jumps and at most one extra electron, has mean exit rate
# I = a*b/(a+b) and zero-frequency Fano factor F = (a^2+b^2)/(a+b)^2.
# N = number of exits, n = trap occupation (0 or 1), gamma = a+b.
# Example: trap in an MgO barrier between metals. Energies are in eV from the
# cathode Fermi level, lengths in nm from the cathode, rates in 1/s.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import expit

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9
CURRENT_AU = sc.physical_constants["atomic unit of current"][0]


def fano(a, b):
    return (a * a + b * b) / (a + b) ** 2


def charge_statistics(a, b, t, alpha, n_max=80):
    """Mean and variance of N + alpha*(n(t)-n(0)) from the full distribution."""
    size = 2 * (n_max + 1)
    gen = np.zeros((size, size))
    for k in range(n_max + 1):
        gen[2 * k, 2 * k] = -a
        gen[2 * k + 1, 2 * k] = a
        gen[2 * k + 1, 2 * k + 1] = -b
        if k < n_max:
            gen[2 * k + 2, 2 * k + 1] = b
    prop = expm(gen * t)
    exits = np.arange(size) // 2
    occupation = np.arange(size) % 2
    norm = first = second = 0.0
    for start, weight in ((0, b / (a + b)), (1, a / (a + b))):
        prob = weight * prop[:, start]
        charge = exits + alpha * (occupation - start)
        norm += prob.sum()
        first += prob @ charge
        second += prob @ charge**2
    assert abs(norm - 1) < 1e-9
    return first, second - first**2


def markov_fano(cathode, to_anode, from_anode):
    """Fano factor of net anode charge; matrices hold rates [to, from]."""
    scale = (cathode + to_anode + from_anode).sum()
    cathode, to_anode, from_anode = (
        m / scale for m in (cathode, to_anode, from_anode))
    total = cathode + to_anode + from_anode
    gen = total - np.diag(total.sum(axis=0))
    size = len(gen)
    system = gen.copy()
    system[-1] = 1.0
    rhs = np.zeros(size)
    rhs[-1] = 1.0
    p = np.linalg.solve(system, rhs)
    projector = np.outer(p, np.ones(size))
    group_inverse = np.linalg.inv(gen - projector) + projector
    net = to_anode - from_anode
    mean = (net @ p).sum()
    noise = ((to_anode + from_anode) @ p).sum()
    noise -= 2 * (net @ group_inverse @ net @ p).sum()
    return noise / mean


def two_state_fano(fill_c, empty_c, fill_a, empty_a):
    return markov_fano(np.array([[0, empty_c], [fill_c, 0]]),
                       np.array([[0, empty_a], [0, 0]]),
                       np.array([[0, 0], [fill_a, 0]]))


# ---- counting statistics, from the definition ----
worst_fano_error = 0.0
for a, b in ((1.0, 0.3), (2.0, 1.0), (1.0, 1.0), (0.2, 3.0)):
    gamma, current = a + b, a * b / (a + b)
    for t in (0.7, 3.0):
        mean, var = charge_statistics(a, b, t, 0.0)
        closed = current * t - 2 * current**2 * (
            t / gamma - (1 - np.exp(-gamma * t)) / gamma**2)
        assert abs(mean - current * t) < 1e-9
        assert abs(var - closed) < 1e-9
    for alpha in (0.0, 0.4, 1.0):
        m1, v1 = charge_statistics(a, b, 15.0, alpha)
        m2, v2 = charge_statistics(a, b, 30.0, alpha)
        error = abs((v2 - v1) / (m2 - m1) - fano(a, b))
        worst_fano_error = max(worst_fano_error, error)
    # exit rate a time tau after an exit, which left the trap empty
    gen = np.array([[-a, b], [a, -b]])
    for tau in (0.2, 1.5):
        conditional = b * expm(gen * tau)[1, 0]
        assert abs(conditional - current * (1 - np.exp(-gamma * tau))) < 1e-11
    # time between exits, from its survival probability
    no_exit = np.array([[-a, 0], [a, -b]])

    def survival(t):
        return expm(no_exit * t)[:, 0].sum()

    t_end = 40 / min(a, b)
    m_one = quad(survival, 0, t_end, limit=200)[0]
    m_two = quad(lambda t: 2 * t * survival(t), 0, t_end, limit=200)[0]
    assert abs(m_two / m_one**2 - 1 - fano(a, b)) < 1e-6
    assert abs(two_state_fano(a, 0, 0, b) - fano(a, b)) < 1e-11
    u = np.log(a / b)
    assert abs(0.5 * (1 + np.tanh(u / 2) ** 2) - fano(a, b)) < 1e-12
    # two electrons allowed: single-spin filling rate is a/2
    zero = np.zeros((3, 3))
    fill, leave = zero.copy(), zero.copy()
    fill[1, 0], fill[2, 1] = a, a / 2
    leave[0, 1], leave[1, 2] = b, 2 * b
    assert abs(markov_fano(fill, leave, zero) - fano(a / 2, b)) < 1e-11
assert worst_fano_error < 1e-6
ratios = np.logspace(-3, 3, 601)
scan = np.array([two_state_fano(r, 0, 0, 1.0) for r in ratios])
assert abs(ratios[scan.argmin()] - 1) < 1e-9 and abs(scan.min() - 0.5) < 1e-9
assert scan.max() < 1 and scan[0] > 0.99 and scan[-1] > 0.99

# ---- example inputs: rough values for a thin MgO tunnel barrier ----
# One parabolic band sets the decay constant, though the level lies deep in the
# gap. A two-band decay constant would raise the rates more than tenfold and
# bring F at the midplane, without lattice relaxation, to about 0.50.
THICKNESS, BIAS, BARRIER, DEPTH, MASS = 3.0, 1.5, 3.0, 2.7, 0.4
ATTEMPT, TEMPERATURE, POSITION = 1e14, 300.0, 1.5
RELAXATION, EPS_OPTICAL, SIDE, BREAKDOWN = 0.5, 3.0, 30.0, 10.0
FIELD = BIAS / THICKNESS                       # V/nm
KT = sc.k * TEMPERATURE / sc.e


def kappa(height):
    return np.sqrt(2 * MASS * height / HARTREE) / BOHR


def action(h_start, h_end, length):
    """Twice the integral of kappa under a linear barrier."""
    root = 2 / 3 * (h_start**1.5 - h_end**1.5) / (h_start - h_end)
    return 2 * kappa(1.0) * root * length


def level_at(x):
    return BARRIER - FIELD * x - DEPTH


def exponents(x, energy, lowering=0.0):
    top = BARRIER - lowering - energy
    middle = top - FIELD * x
    return (action(top, middle, x),
            action(middle, top - BIAS, THICKNESS - x))


def elastic_rates(x, lowering=0.0):
    left, right = exponents(x, level_at(x), lowering)
    return 2 * ATTEMPT * np.exp(-left), ATTEMPT * np.exp(-right)


def log_ratio(x):
    a, b = elastic_rates(x)
    return np.log(a / b)


level = level_at(POSITION)
left, right = exponents(POSITION, level)
left_quad = quad(lambda s: 2 * kappa(BARRIER - FIELD * s - level),
                 0, POSITION)[0]
right_quad = quad(lambda s: 2 * kappa(BARRIER - FIELD * s - level),
                  POSITION, THICKNESS)[0]
assert abs(left - left_quad) < 1e-8 and abs(right - right_quad) < 1e-8

rate_in, rate_out = elastic_rates(POSITION)
gamma = rate_in + rate_out
exit_rate = rate_in * rate_out / gamma
trap_current = sc.e * exit_rate
trap_fano = fano(rate_in, rate_out)
noise = 2 * sc.e * trap_current * trap_fano

# ---- position of least Fano factor and width of the region with F < 3/4 ----
x_balance = brentq(log_ratio, 0.9, 2.2)
kappa_left = kappa(DEPTH + FIELD * x_balance)
kappa_right = kappa(DEPTH - FIELD * (THICKNESS - x_balance))
step = 1e-4
slope = (log_ratio(x_balance + step) - log_ratio(x_balance - step)) / (2 * step)
assert abs(slope / (-2 * (kappa_left + kappa_right)) - 1) < 1e-6


def above_three_quarters(x):
    return fano(*elastic_rates(x)) - 0.75


x_low = brentq(above_three_quarters, x_balance - 0.3, x_balance)
x_high = brentq(above_three_quarters, x_balance, x_balance + 0.3)
width = x_high - x_low
width_formula = 2 * np.arctanh(np.sqrt(0.5)) / (kappa_left + kappa_right)
assert abs(width_formula / width - 1) < 0.01   # slope varies over the region


# ---- neglected effects ----
def thermal_fano(energy):
    f_c, f_a = expit(-energy / KT), expit(-(energy + BIAS) / KT)
    return two_state_fano(rate_in * f_c, rate_in / 2 * (1 - f_c),
                          2 * rate_out * f_a, rate_out * (1 - f_a))


thermal_change = abs(thermal_fano(level) - trap_fano)
edge_fano = thermal_fano(-0.05)
assert thermal_change < 1e-6 and abs(edge_fano - trap_fano) > 5e-3


def relaxed_rates(x):
    """Golden-rule rates with a classical Gaussian line of the lattice."""
    e = np.linspace(-2.4, 1.4, 7601)
    de = e[1] - e[0]
    left_e, right_e = exponents(x, e)
    var = 2 * RELAXATION * KT
    norm = ATTEMPT * de / np.sqrt(2 * np.pi * var)
    take = norm * np.exp(-(e - level_at(x) - RELAXATION) ** 2 / (2 * var))
    give = norm * np.exp(-(e - level_at(x) + RELAXATION) ** 2 / (2 * var))
    t_c, t_a = np.exp(-left_e), np.exp(-right_e)
    return (2 * np.sum(take * t_c * expit(-e / KT)),
            np.sum(give * t_c * expit(e / KT)),
            2 * np.sum(take * t_a * expit(-(e + BIAS) / KT)),
            np.sum(give * t_a * expit((e + BIAS) / KT)))


relaxed = relaxed_rates(POSITION)
relaxed_fano = two_state_fano(*relaxed)
assert abs(relaxed[1] / relaxed[0] / (0.5 * np.exp(level / KT)) - 1) < 1e-6
assert abs(relaxed_fano - fano(relaxed[0], relaxed[3])) < 1e-5


def relaxed_log_ratio(x):
    r = relaxed_rates(x)
    return np.log(r[0] / r[3])


x_relaxed = brentq(relaxed_log_ratio, 0.9, 2.2)

# direct tunnelling at zero temperature, free-electron metals, unit prefactor,
# one parabolic band, no extra decay from transverse momentum. This is not an
# upper bound: a two-band decay constant raises the current density by orders
# of magnitude, and its ratio to the trap current to several per cent or more.
e_grid = np.linspace(-3.0, 0.0, 6001)
direct_t = np.exp(-action(BARRIER - e_grid, BARRIER - BIAS - e_grid, THICKNESS))
supply = np.minimum(-e_grid, BIAS)
integral = np.sum(direct_t * supply) * (e_grid[1] - e_grid[0]) / HARTREE**2
density_au = integral / (2 * np.pi**2)
direct_density = density_au * CURRENT_AU / (BOHR * 1e-7) ** 2   # A/cm2
direct_current = direct_density * (SIDE * 1e-7) ** 2
mixed_fano = (trap_fano * trap_current + direct_current) / (
    trap_current + direct_current)

# image energy midway between two metal plates, from the image series. The
# lowering is smallest there, so applying it throughout the oxide understates
# the growth of a and b: the full image potential gives about 3.8 and 4.6.
partial = np.cumsum([(-1) ** (k + 1) / k for k in range(1, 4001)])
series = 0.5 * (partial[-1] + partial[-2])
assert abs(series - np.log(2)) < 1e-6
image = series * HARTREE * BOHR / (EPS_OPTICAL * THICKNESS)
image_in, image_out = elastic_rates(POSITION, image)
broadening = sc.hbar * gamma / sc.e

print(f"oxide thickness: {THICKNESS:.1f} nm")
print(f"bias: {BIAS:.1f} V")
print(f"field: {FIELD * 10:.1f} MV/cm")
print(f"barrier height at cathode: {BARRIER:.1f} eV")
print(f"trap depth below oxide band edge: {DEPTH:.1f} eV")
print(f"tunnelling mass: {MASS:.1f} electron masses")
print(f"attempt rate per spin: {ATTEMPT:.0e} 1/s")
print(f"temperature: {TEMPERATURE:.0f} K, kT = {KT:.4f} eV")
print(f"trap position from cathode: {POSITION:.2f} nm")
print(f"level relative to cathode Fermi level: {level:.2f} eV")
print(f"level above anode Fermi level: {level + BIAS:.2f} eV")
print(f"entrance exponent: {left:.3f}")
print(f"exit exponent: {right:.3f}")
print(f"entrance rate a (both spins): {rate_in:.3e} 1/s")
print(f"exit rate b: {rate_out:.3e} 1/s")
print(f"ratio a/b: {rate_in / rate_out:.4f}")
print(f"mean occupation: {rate_in / gamma:.4f}")
print(f"electrons per second: {exit_rate:.3e} 1/s")
print(f"trap current: {trap_current * 1e12:.3f} pA")
print(f"Fano factor: {trap_fano:.4f}")
print(f"zero-frequency noise: {noise:.3e} A^2/Hz")
print(f"memory time 1/(a+b): {1e9 / gamma:.2f} ns")
print(f"corner frequency (a+b)/(2 pi): {gamma / (2e6 * np.pi):.2f} MHz")
print(f"largest counting-test error in F: {worst_fano_error:.1e}")
print(f"position of F = 1/2: {x_balance:.4f} nm = {10 * x_balance:.3f} angstrom")
print(f"kappa at cathode, balanced trap: {kappa_left:.3f} 1/nm")
print(f"kappa at anode, balanced trap: {kappa_right:.3f} 1/nm")
print(f"slope of ln(a/b), balanced trap: {slope:.3f} 1/nm")
print(f"width with F < 3/4: {width:.4f} nm = {10 * width:.3f} angstrom")
print(f"width from formula: {width_formula:.4f} nm")
print(f"change of F by reverse jumps: {thermal_change:.1e}")
print(f"F, same barriers, level 0.05 eV below cathode: {edge_fano:.4f}")
print(f"F if two electrons may enter: {fano(rate_in / 2, rate_out):.4f}")
print(f"same, for a = b: {fano(0.5, 1.0):.4f}")
print(f"lattice relaxation energy: {RELAXATION:.1f} eV")
print(f"a with relaxation: {relaxed[0]:.3e} 1/s")
print(f"b with relaxation: {relaxed[3]:.3e} 1/s")
print(f"F with relaxation: {relaxed_fano:.4f}")
print(f"position of a = b with relaxation: {x_relaxed:.4f} nm")
print(f"direct current density: {direct_density:.2e} A/cm2")
print(f"junction side: {SIDE:.0f} nm")
print(f"direct current / trap current: {direct_current / trap_current:.2e}")
print(f"F with direct current added: {mixed_fano:.4f}")
print(f"optical dielectric constant: {EPS_OPTICAL:.1f}")
print(f"midplane image lowering: {image:.3f} eV")
print(f"growth of a, uniform midplane image lowering: {image_in / rate_in:.3f}")
print(f"growth of b, uniform midplane image lowering: {image_out / rate_out:.3f}")
print(f"F with uniform midplane image lowering: {fano(image_in, image_out):.4f}")
print(f"level broadening hbar(a+b): {broadening:.2e} eV")
print(f"rough breakdown field: {BREAKDOWN:.0f} MV/cm")
print(f"field / breakdown field: {FIELD * 10 / BREAKDOWN:.2f}")
print("finished without a failed check")
```

Running it gives:

```
oxide thickness: 3.0 nm
bias: 1.5 V
field: 5.0 MV/cm
barrier height at cathode: 3.0 eV
trap depth below oxide band edge: 2.7 eV
tunnelling mass: 0.4 electron masses
attempt rate per spin: 1e+14 1/s
temperature: 300 K, kT = 0.0259 eV
trap position from cathode: 1.50 nm
level relative to cathode Fermi level: -0.45 eV
level above anode Fermi level: 1.05 eV
entrance exponent: 17.035
exit exponent: 14.806
entrance rate a (both spins): 7.995e+06 1/s
exit rate b: 3.715e+07 1/s
ratio a/b: 0.2152
mean occupation: 0.1771
electrons per second: 6.579e+06 1/s
trap current: 1.054 pA
Fano factor: 0.7085
zero-frequency noise: 2.393e-31 A^2/Hz
memory time 1/(a+b): 22.15 ns
corner frequency (a+b)/(2 pi): 7.19 MHz
largest counting-test error in F: 6.2e-11
position of F = 1/2: 1.4269 nm = 14.269 angstrom
kappa at cathode, balanced trap: 5.986 1/nm
kappa at anode, balanced trap: 4.482 1/nm
slope of ln(a/b), balanced trap: -20.937 1/nm
width with F < 3/4: 0.1684 nm = 1.684 angstrom
width from formula: 0.1684 nm
change of F by reverse jumps: 6.6e-09
F, same barriers, level 0.05 eV below cathode: 0.7396
F if two electrons may enter: 0.8246
same, for a = b: 0.5556
lattice relaxation energy: 0.5 eV
a with relaxation: 8.561e+06 1/s
b with relaxation: 9.131e+06 1/s
F with relaxation: 0.5005
position of a = b with relaxation: 1.4963 nm
direct current density: 1.03e-04 A/cm2
junction side: 30 nm
direct current / trap current: 8.82e-04
F with direct current added: 0.7088
optical dielectric constant: 3.0
midplane image lowering: 0.111 eV
growth of a, uniform midplane image lowering: 1.365
growth of b, uniform midplane image lowering: 1.432
F with uniform midplane image lowering: 0.7176
level broadening hbar(a+b): 2.97e-08 eV
rough breakdown field: 10 MV/cm
field / breakdown field: 0.50
finished without a failed check
```
